# Why the Darwin Lagrangian Exists to Order 1/c²: a numerical check

```python
"""
Result under test: for slowly moving charges the retarded interaction is
  Coulomb + 0/c + (Darwin Lagrangian force)/c^2 + (2/3) q_a d'''/c^3 + ...
where d is the dipole moment and primes are time derivatives.
The c^-3 force does negative mean work, equal to minus the radiated power.
Hartree atomic units, Gaussian-form fields: force = q (E + v x B / c).
R = distance, n = unit vector from source to field point, v = velocity.
Changing c to -c turns the retarded phi, A/c and force into advanced ones.
"""
import numpy as np
import sympy as sp
from mpmath import mp, mpf
from scipy.constants import fine_structure, physical_constants

mp.dps = 60
EPS = mpf(10) ** -15
C_LIGHT = 1.0 / fine_structure
CHARGE = (-1, 1)

# Prescribed nonplanar paths: center + amplitude * sin(frequency*t + phase)
CENTER = ((0, 0, 0), (2, 0, 1))
AMPLITUDE = ((0.4, 0.3, 0.2), (0.3, 0.5, 0.4))
FREQUENCY = ((1.0, 0.8, 1.2), (0.9, 1.1, 0.7))
PHASE = ((0.0, 0.5, 1.0), (0.2, 1.2, 0.6))
TIME = mpf("0.5")


def path(k, t, order=0):
    """Position of particle k, or its time derivative of given order."""
    values = []
    for i in range(3):
        w = mpf(FREQUENCY[k][i])
        angle = w * t + mpf(PHASE[k][i]) + order * mp.pi / 2
        x = mpf(AMPLITUDE[k][i]) * w ** order * mp.sin(angle)
        values.append(x + CENTER[k][i] if order == 0 else x)
    return np.array(values, dtype=object)


def norm(vector):
    return mp.sqrt(vector.dot(vector))


def unit_step(i):
    return np.array([EPS if j == i else mpf(0) for j in range(3)],
                    dtype=object)


def retarded_potentials(k, point, t, c):
    """Solve s = t - R(s)/c, then return phi, A and the delayed R."""
    s = t - norm(point - path(k, t)) / c
    for _ in range(7):
        sep = point - path(k, s)
        dist = norm(sep)
        jac = 1 - sep.dot(path(k, s, 1)) / (dist * c)
        s = s - (s - t + dist / c) / jac
    sep, vel = point - path(k, s), path(k, s, 1)
    dist = norm(sep)
    phi = CHARGE[k] / (dist * (1 - sep.dot(vel) / (dist * c)))
    return phi, vel * (phi / c), dist


def retarded_force(a, b, t, c):
    """Lorentz force on a from the potentials of b, by differences."""
    r, v = path(a, t), path(a, t, 1)
    grad_phi, grad_a = [], []
    for i in range(3):
        plus = retarded_potentials(b, r + unit_step(i), t, c)
        minus = retarded_potentials(b, r - unit_step(i), t, c)
        grad_phi.append((plus[0] - minus[0]) / (2 * EPS))
        grad_a.append((plus[1] - minus[1]) / (2 * EPS))
    grad_phi = np.array(grad_phi, dtype=object)
    grad_a = np.array(grad_a, dtype=object)
    rate_a = (retarded_potentials(b, r, t + EPS, c)[1]
              - retarded_potentials(b, r, t - EPS, c)[1]) / (2 * EPS)
    magnetic = (grad_a - grad_a.T).dot(v) / c
    return (magnetic - grad_phi - rate_a / c) * CHARGE[a]


def pair_lagrangian(ra, rb, va, vb, darwin):
    """Coulomb term, or the coefficient of 1/c^2 if darwin is true."""
    sep = ra - rb
    dist = norm(sep)
    strength = CHARGE[0] * CHARGE[1]
    if not darwin:
        return -strength / dist
    n = sep / dist
    return strength * (va.dot(vb) + va.dot(n) * vb.dot(n)) / (2 * dist)


def lagrangian_force(a, b, t, darwin):
    """dL/dr_a - d/dt dL/dv_a, all derivatives by central differences."""
    def gradient(time, wrt_velocity):
        ra, rb = path(a, time), path(b, time)
        va, vb = path(a, time, 1), path(b, time, 1)
        result = []
        for i in range(3):
            h = unit_step(i)
            dr, dv = (h * 0, h) if wrt_velocity else (h, h * 0)
            up = pair_lagrangian(ra + dr, rb, va + dv, vb, darwin)
            down = pair_lagrangian(ra - dr, rb, va - dv, vb, darwin)
            result.append((up - down) / (2 * EPS))
        return np.array(result, dtype=object)
    momentum_rate = (gradient(t + EPS, True)
                     - gradient(t - EPS, True)) / (2 * EPS)
    return gradient(t, False) - momentum_rate


def show(vector):
    return " ".join(f"{float(x):+.4e}" for x in vector)


print(f"speed of light: {C_LIGHT:.6f} a.u.")
print("PART 1: prescribed paths, lengths and times in a.u.")
print(f"charges 1, 2: {CHARGE[0]:+d}, {CHARGE[1]:+d} e; time {float(TIME)}")
for k in (0, 1):
    print(f"path {k+1} center {CENTER[k]}, amplitude {AMPLITUDE[k]}")
    print(f"path {k+1} frequency {FREQUENCY[k]}, phase {PHASE[k]}")

# Series of the potentials of particle 2 at the position of particle 1
point = path(0, TIME)
big_c = mpf(10) ** 5
phi, vec, delayed = retarded_potentials(1, point, TIME, big_c)
sep = point - path(1, TIME)
dist = norm(sep)
vel = path(1, TIME, 1)
phi2 = CHARGE[1] * mp.diff(lambda s: norm(point - path(1, s)), TIME, 2) / 2
phi3 = -CHARGE[1] * mp.diff(
    lambda s: norm(point - path(1, s)) ** 2, TIME, 3) / 6
rest3 = big_c ** 3 * (phi - CHARGE[1] / dist - phi2 / big_c ** 2)
assert abs(rest3 - phi3) < 1e-3
rest_a = (vec - vel * (CHARGE[1] / (big_c * dist))) * big_c ** 2
assert norm(rest_a + path(1, TIME, 2) * CHARGE[1]) < 1e-3

# Delayed distance alone has a 1/c term; the full potential has none
delay_only = big_c * CHARGE[1] * (1 / delayed - 1 / dist)
expected_delay = -CHARGE[1] * sep.dot(vel) / dist ** 2
full_first = big_c * (phi - CHARGE[1] / dist)
assert abs(expected_delay) > 0.01
assert abs(delay_only - expected_delay) < 1e-3
assert abs(full_first) < 1e-3
print(f"distance between charges: {float(dist):.5f} bohr")
print(f"1/c coefficient, delayed distance only: {float(delay_only):+.5f} a.u.")
print(f"c*(phi - q/R) at c=1e5, full potential: {float(full_first):+.1e} a.u.")

# One Lagrangian must give the forces on both particles
for a, b in ((0, 1), (1, 0)):
    coulomb = lagrangian_force(a, b, TIME, False)
    darwin = lagrangian_force(a, b, TIME, True)
    reaction = path(b, TIME, 3) * (mpf(2) / 3 * CHARGE[a] * CHARGE[b])
    errors = []
    for c in (mpf(1000), mpf(10000)):
        exact = retarded_force(a, b, TIME, c)
        remainder = (exact - coulomb - darwin / c ** 2) * c ** 3
        errors.append(norm(remainder - reaction) / norm(reaction))
    assert norm((exact - coulomb) * c) < 1e-3
    assert errors[1] < 1e-2 and 9 < errors[0] / errors[1] < 11
    advanced = retarded_force(a, b, TIME, -c)
    even_rest = ((exact + advanced) / 2 - coulomb - darwin / c ** 2) * c ** 3
    assert norm(even_rest) < 1e-2 * norm(reaction)
    c = mpf(C_LIGHT)
    exact = retarded_force(a, b, TIME, c)
    remainder = exact - coulomb - darwin / c ** 2
    print(f"force on {a+1}, x y z, in hartree/bohr:")
    print("  Coulomb           ", show(coulomb))
    print("  Darwin            ", show(darwin / c ** 2))
    print("  retarded remainder", show(remainder))
    print("  third-order law   ", show(reaction / c ** 3))
    print(f"  law's relative error at c=1e3, 1e4: "
          f"{float(errors[0]):.2e}, {float(errors[1]):.2e}")

# Breathing Gaussian cloud, with constant or time-varying total charge
NODES, WEIGHTS = np.polynomial.legendre.leggauss(60)


def cloud_potential(r, t, c, leak):
    total = 0.0
    for low, high in ((0.0, r), (r, r + 9.0)):
        rp = (low + high) / 2 + (high - low) / 2 * NODES[:, None]
        weight = (high - low) / 2 * WEIGHTS[:, None]
        nearest = abs(r - rp)
        half = (r + rp - nearest) / 2
        distance = nearest + half * (1 + NODES[None, :])
        s = t - distance / c
        width = 1 + 0.2 * np.sin(s)
        density = ((1 + leak * np.sin(s)) * np.exp(-(rp / width) ** 2)
                   / (np.pi ** 1.5 * width ** 3))
        total += np.sum(weight * WEIGHTS * half * rp * density)
    return 2 * np.pi * total / r


print("breathing cloud: 1/c coefficient of phi at r = 1 and 2 bohr")
for leak in (0.0, 0.3):
    test_c, cloud_time = 1000.0, 0.4
    first = [test_c * (cloud_potential(r, cloud_time, test_c, leak)
                       - cloud_potential(r, cloud_time, -test_c, leak)) / 2
             for r in (1.0, 2.0)]
    charge_rate = leak * np.cos(cloud_time)
    assert max(abs(x + charge_rate) for x in first) < 1e-5
    print(f"  charge rate {charge_rate:.5f}: "
          f"{first[0]:+.5f}, {first[1]:+.5f} a.u.")

# An action has a symmetric second variation; test orders 2 and 3
tau = sp.symbols("tau", real=True)
u, w = sp.sin(tau), sp.cos(tau) + sp.sin(tau)
asymmetry = [sp.integrate(sp.expand(u * sp.diff(w, tau, k)
                                    - w * sp.diff(u, tau, k)),
                          (tau, 0, 2 * sp.pi)) for k in (2, 3)]
assert sp.simplify(asymmetry[0]) == 0
assert abs(float(asymmetry[1])) > 1
print(f"variation asymmetry, derivative orders 2, 3: "
      f"{float(asymmetry[0]):.4f}, {float(asymmetry[1]):.4f}")

# Coulomb ellipse: opposite unit charges, relative coordinate r = r1 - r2
MASS = (1.0, 4.0)
AXIS, ECC = 1.0, 0.8
REDUCED = MASS[0] * MASS[1] / sum(MASS)
PULL = abs(CHARGE[0] * CHARGE[1]) / REDUCED
OMEGA = np.sqrt(PULL / AXIS ** 3)
PERIOD = 2 * np.pi / OMEGA
SHARE = (MASS[1] / sum(MASS), -MASS[0] / sum(MASS))


def orbit(t):
    """Relative position, velocity and acceleration on the ellipse."""
    mean = np.mod(OMEGA * t, 2 * np.pi)
    ecc_angle = np.full_like(mean, np.pi)
    for _ in range(14):
        ecc_angle -= ((ecc_angle - ECC * np.sin(ecc_angle) - mean)
                      / (1 - ECC * np.cos(ecc_angle)))
    cosine, sine = np.cos(ecc_angle), np.sin(ecc_angle)
    minor = AXIS * np.sqrt(1 - ECC ** 2)
    rate = OMEGA / (1 - ECC * cosine)
    zero = np.zeros_like(mean)
    pos = np.stack((AXIS * (cosine - ECC), minor * sine, zero), axis=-1)
    vel = np.stack((-AXIS * sine * rate, minor * cosine * rate, zero), axis=-1)
    radius = AXIS * (1 - ECC * cosine)
    return pos, vel, -PULL * pos / radius[..., None] ** 3


def mean_flux(charges, c):
    """Far-field energy flux, integrated over angle, averaged over time."""
    z, wz = np.polynomial.legendre.leggauss(8)
    azimuth = 2 * np.pi * np.arange(12) / 12
    zz, aa = np.meshgrid(z, azimuth, indexing="ij")
    rho = np.sqrt(1 - zz ** 2)
    n = np.stack((rho * np.cos(aa), rho * np.sin(aa), zz), -1).reshape(-1, 3)
    solid = np.repeat(wz * 2 * np.pi / 12, 12)
    observer = PERIOD * np.arange(400)[:, None] / 400 + np.zeros(len(n))
    field = np.zeros(observer.shape + (3,))
    for q, share in zip(charges, SHARE):
        s = observer.copy()
        for _ in range(10):
            s = observer + share * np.sum(n * orbit(s)[0], axis=-1) / c
        _, vel, acc = orbit(s)
        beta, beta_rate = share * vel / c, share * acc / c
        kappa = (1 - np.sum(n * beta, axis=-1))[..., None]
        along = np.sum(n * beta_rate, axis=-1)[..., None]
        field += q * ((n - beta) * along - beta_rate * kappa) / (c * kappa**3)
    angular = np.sum(field ** 2, axis=-1) @ solid
    return c / (4 * np.pi) * np.mean(angular)


times = PERIOD * np.arange(4000) / 4000
pos, vel, acc = orbit(times)
radius = np.linalg.norm(pos, axis=1)
radial = np.sum(pos * vel, axis=1)
jerk = -PULL * (vel / radius[:, None] ** 3
                - 3 * pos * (radial / radius ** 5)[:, None])
dipole_factor = CHARGE[0] * SHARE[0] + CHARGE[1] * SHARE[1]
work_shape = 2 / 3 * dipole_factor ** 2 * np.sum(vel * jerk, axis=1)
power = work_shape / C_LIGHT ** 3
deviation = []
for c in (C_LIGHT, 10 * C_LIGHT):
    flux = mean_flux(CHARGE, c)
    if c == C_LIGHT:
        physical_flux = flux
    deviation.append(abs(flux * c ** 3 / -np.mean(work_shape) - 1))
assert deviation[0] < 0.02
assert 80 < deviation[0] / deviation[1] < 120

ratio_difference = CHARGE[0] / MASS[0] - CHARGE[1] / MASS[1]
closed_power = (2 / (3 * C_LIGHT ** 3) * ratio_difference ** 2
                * (CHARGE[0] * CHARGE[1]) ** 2 * (1 + ECC ** 2 / 2)
                / (AXIS ** 4 * (1 - ECC ** 2) ** 2.5))
assert abs(closed_power / -np.mean(power) - 1) < 1e-9
assert power.max() > 0 > np.mean(power)

# Equal charge-to-mass ratios on the same prescribed ellipse: c^-5 power
equal_ratio = [mean_flux(MASS, c) * c ** 3 for c in (C_LIGHT, 10 * C_LIGHT)]
assert 90 < equal_ratio[0] / equal_ratio[1] < 110

speed2 = np.sum(vel ** 2, axis=1)
darwin_term = (CHARGE[0] * CHARGE[1] * SHARE[0] * SHARE[1]
               * (speed2 + (radial / radius) ** 2)
               / (2 * C_LIGHT ** 2 * radius))
mutual = (2 * CHARGE[0] * CHARGE[1] * SHARE[0] * SHARE[1]
          / dipole_factor ** 2)
binding = abs(CHARGE[0] * CHARGE[1]) / (2 * AXIS)
loss = closed_power * PERIOD
ev = physical_constants["Hartree energy in eV"][0]
print("PART 2: Coulomb ellipse, charges -1 and +1 e")
print(f"masses: {MASS[0]}, {MASS[1]} electron masses")
print(f"semimajor axis: {AXIS} bohr; eccentricity: {ECC}")
print(f"period: {PERIOD:.5f} a.u. of time")
print(f"largest relative speed / c: {np.sqrt(speed2.max())/C_LIGHT:.5f}")
print(f"binding energy: {binding:.5f} hartree")
print(f"mean Darwin term of L: {np.mean(darwin_term):.5e} hartree")
print(f"mean reaction power: {np.mean(power):.5e} hartree/a.u. time")
print(f"far-field radiated power: {physical_flux:.5e} hartree/a.u. time")
print(f"relative difference at c, 10c: {deviation[0]:.2e}, {deviation[1]:.2e}")
print(f"dipole energy loss per orbit: {loss:.5e} hartree = {loss*ev:.5e} eV")
print(f"loss per orbit / binding energy: {loss/binding:.5e}")
print(f"share of mean loss from mutual forces: {mutual:.4f}")
print(f"largest positive reaction power: {power.max():.4e} hartree/a.u. time")
print(f"fraction of period with positive power: {np.mean(power > 0):.4f}")
print(f"equal q/m: c^3*power falls by {equal_ratio[0]/equal_ratio[1]:.2f} "
      "for 10c")
print("PASS")
```

Running it gives:

```
speed of light: 137.035999 a.u.
PART 1: prescribed paths, lengths and times in a.u.
charges 1, 2: -1, +1 e; time 0.5
path 1 center (0, 0, 0), amplitude (0.4, 0.3, 0.2)
path 1 frequency (1.0, 0.8, 1.2), phase (0.0, 0.5, 1.0)
path 2 center (2, 0, 1), amplitude (0.3, 0.5, 0.4)
path 2 frequency (0.9, 1.1, 0.7), phase (0.2, 1.2, 0.6)
distance between charges: 2.30042 bohr
1/c coefficient, delayed distance only: +0.11070 a.u.
c*(phi - q/R) at c=1e5, full potential: -1.3e-06 a.u.
force on 1, x y z, in hartree/bohr:
  Coulomb            +1.6345e-01 +2.1111e-02 +9.2450e-02
  Darwin             -4.7447e-06 -7.6844e-06 -3.4345e-06
  retarded remainder +4.4963e-08 -2.8684e-08 +2.0659e-08
  third-order law    +4.5104e-08 -3.0731e-08 +2.0675e-08
  law's relative error at c=1e3, 1e4: 4.83e-03, 4.83e-04
force on 2, x y z, in hartree/bohr:
  Coulomb            -1.6345e-01 -2.1111e-02 -9.2450e-02
  Darwin             -5.1609e-06 -2.3868e-06 -4.4689e-06
  retarded remainder +9.1251e-08 +2.4871e-08 -1.9234e-09
  third-order law    +9.0940e-08 +2.4735e-08 -2.6143e-09
  law's relative error at c=1e3, 1e4: 1.11e-03, 1.11e-04
breathing cloud: 1/c coefficient of phi at r = 1 and 2 bohr
  charge rate 0.00000: +0.00000, +0.00000 a.u.
  charge rate 0.27632: -0.27632, -0.27632 a.u.
variation asymmetry, derivative orders 2, 3: 0.0000, 6.2832
PART 2: Coulomb ellipse, charges -1 and +1 e
masses: 1.0, 4.0 electron masses
semimajor axis: 1.0 bohr; eccentricity: 0.8
period: 5.61985 a.u. of time
largest relative speed / c: 0.02448
binding energy: 0.50000 hartree
mean Darwin term of L: 1.59754e-05 hartree
mean reaction power: -6.87136e-06 hartree/a.u. time
far-field radiated power: 6.87384e-06 hartree/a.u. time
relative difference at c, 10c: 3.62e-04, 3.62e-06
dipole energy loss per orbit: 3.86160e-05 hartree = 1.05079e-03 eV
loss per orbit / binding energy: 7.72320e-05
share of mean loss from mutual forces: 0.3200
largest positive reaction power: 7.9126e-06 hartree/a.u. time
fraction of period with positive power: 0.6445
equal q/m: c^3*power falls by 100.03 for 10c
PASS
```
